# Reading dead space from gain and noise

## The readings

A mid-wave HgCdTe photodiode, treated as a model device, multiplies electrons in a zone of uniform field. Two diodes have different zone widths $W$ and the same field. The readings below were made for this exercise and rounded as data are.

| Reading | Value |
|---|---|
| Narrow zone, $W_1$ | 6000 nm |
| Wide zone, $W_2$ | 10000 nm |
| Gain $M_1$ at $W_1$ | 54 |
| Gain $M_2$ at $W_2$ | 900 |
| Excess noise factor $F$, level approached as the zone is widened | 1.20 |
| Relative standard error of each gain, $\varepsilon$ | 0.02 |
| Standard error of $F$, $\sigma_F$ | 0.02 |

The three errors are independent, and the widths are taken as free of error.

Let $N$ be the number of electrons that leave the zone for one electron injected at its edge. The gain is $M=\langle N\rangle$, and the excess noise factor is $F=\langle N^2\rangle/\langle N\rangle^2$. The task is to find two lengths that govern ionisation: the dead space $d$ and the mean further path $1/a$.

## The premises

Holes do not ionise. An electron starting without kinetic energy ionises after a path $x$ with density

$$h(x)=a\,e^{-a(x-d)}\quad (x>d),\qquad h(x)=0\quad (x<d).$$

After an ionisation, the old electron and the new one both start again without kinetic energy. Their later paths are independent and follow the same $h$. The injected electron also starts this way.

We shall need the Laplace transform

$$H(p)=\int_0^\infty h(x)\,e^{-px}\,dx=\frac{a\,e^{-pd}}{a+p}.$$

## Step 1: How the gain grows

Let $m(x)$ be the mean final number of electrons from one electron with a distance $x$ left to travel. Let $S(x)=\int_x^\infty h(y)\,dy$ be the probability that it crosses this distance without ionising.

> **Predict.** What equation does $m$ obey if you sort the outcomes by the place of the first ionisation?

Without an ionisation, one electron leaves. After an ionisation at $y$, two electrons each have $x-y$ left. Hence

$$m(x)=S(x)+2\int_0^x h(y)\,m(x-y)\,dy .$$

Now define $s>0$ by $2H(s)=1$. This root exists and is unique, because $H$ falls continuously from 1 at $p=0$ towards 0. Multiplying the equation by $e^{-sx}$ turns the kernel into $2h(y)e^{-sy}$, which integrates to 1. It is therefore a probability density, and the key renewal theorem gives

$$m(x)\,e^{-sx}\to C=\frac{\int_0^\infty S(x)\,e^{-sx}\,dx}{\int_0^\infty 2y\,h(y)\,e^{-sy}\,dy}.$$

The numerator is $[1-H(s)]/s=1/(2s)$. The denominator is $d+1/(a+s)$, since beyond $d$ the new density decays at the rate $a+s$. Thus

$$C=\frac{1}{2\left[sd+s/(a+s)\right]}.$$

> **Predict.** With a dead space present, is the growth rate $s$ larger or smaller than $a$?

The condition $2H(s)=1$ reads

$$2e^{-sd}=1+\frac{s}{a}.$$

For $d>0$ the left side is below 2, so $s<a$. For $d=0$ the two rates are equal.

## Step 2: How the noise settles

Let $q(x)=\langle N^2\rangle$ for an electron with $x$ left.

> **Predict.** After the first ionisation the final number is $N'+N''$, from two independent electrons. What replaces the term $2m$ of the first equation?

The mean square of the sum is $2q+2m^2$, where the second part comes from the cross term. Therefore

$$q(x)=S(x)+\int_0^x h(y)\left[2q(x-y)+2m(x-y)^2\right]dy .$$

Multiply by $e^{-2sx}$. The kernel acting on $q$ now has the total weight $2H(2s)$. This is below 1, because $H$ decreases and $2H(s)=1$. The scaled $q$ consequently tends to a constant $Q$, for which

$$Q=2H(2s)\,Q+2H(2s)\,C^2 .$$

Since $F\to Q/C^2$,

$$F=\frac{2H(2s)}{1-2H(2s)} .$$

For a check, set $d=0$. The two equations are then solved by $m=e^{ax}$ and $q=2e^{2ax}-e^{ax}$, so that $F=2-1/M$. This tends to 2. The general formula gives the same limit, because $s=a$ and $H(2s)=1/3$.

## Step 3: Turn the formula round

The noise limit depends on $a$ and $d$ through $s$, which is itself the root of an equation.

> **Predict.** Must that equation be solved numerically to get $a$ and $d$ from the readings? Try to remove the exponential from $H(2s)$ first.

Put $u=s/a$. The growth condition gives $e^{-sd}=(1+u)/2$, and its square supplies the exponential needed:

$$H(2s)=\frac{e^{-2sd}}{1+2u}=\frac{(1+u)^2}{4(1+2u)} .$$

Inserting this in $F$ gives

$$F=\frac{(1+u)^2}{1+2u-u^2}=\frac{1}{1-2r^2},\qquad r=\frac{u}{1+u}=\frac{s}{a+s}.$$

The inversion is now explicit:

$$r=\sqrt{\frac12\left(1-\frac1F\right)},\qquad a=s\,\frac{1-r}{r},\qquad d=\frac{\ln[2(1-r)]}{s}.$$

The last relation follows from $e^{sd}=2/(1+u)=2(1-r)$.

Is the answer unique? The growth condition also gives $ad=\ln[2/(1+u)]/u$. As $u$ rises from 0 to 1, the numerator falls and the denominator grows, so $ad$ falls from infinity to 0. Over the same range $F$ rises from 1 to 2. Each $F$ with $1<F\le 2$ thus belongs to one value of $ad$, and a larger $ad$ means a smaller $F$.

## Step 4: Put in the readings

The prefactor $C$ is the same for both diodes, so it cancels from the gain ratio:

$$s=\frac{\ln(M_2/M_1)}{W_2-W_1}.$$

The readings give $s=$ 7030 cm⁻¹.

> **Predict.** The gain ratio has fixed a rate and the noise has yet to be used. Which of the quantities $r$, $a$, $d$ and $ad$ follow from the noise alone?

Both $r$ and the product $ad$ do, because neither contains $s$. The noise reading gives $r=$ 0.289 and $ad=$ 0.869. With $s$ supplying the scale of length,

- the ionisation rate beyond the dead space is $a=$ 1.73 × 10⁴ cm⁻¹;
- the dead space is $d=$ 501 nm.

Here $a/s=$ 2.46. This is the factor by which $a$ would be underestimated if the growth rate were read as the ionisation rate.

## Step 5: Carry the errors through

Begin with the gain. A small relative error in $M_1$ or $M_2$ shifts the logarithm of the ratio by the same amount, so

$$\sigma_s=\frac{\sqrt2\,\varepsilon}{W_2-W_1}.$$

For the noise, differentiate $2r^2=1-1/F$:

$$\sigma_r=\frac{\sigma_F}{4rF^2}.$$

> **Predict.** If the true $F$ is slightly above the reading and $s$ is unchanged, do $a$ and $d$ move in the same direction or in opposite ones?

To first order, the inversion formulas give

$$\frac{\delta a}{a}=\frac{\delta s}{s}-\frac{\delta r}{r(1-r)},\qquad
\frac{\delta d}{d}=-\frac{\delta s}{s}-\frac{\delta r}{(1-r)\ln[2(1-r)]}.$$

A higher $F$ raises $r$ and lowers both $a$ and $d$. An error in $s$ moves them in opposite directions. Because the errors of $s$ and $r$ are independent, their contributions add in squares:

$$\left(\frac{\sigma_a}{a}\right)^2=\left(\frac{\sigma_s}{s}\right)^2+\left(\frac{\sigma_r}{r(1-r)}\right)^2,$$

$$\left(\frac{\sigma_d}{d}\right)^2=\left(\frac{\sigma_s}{s}\right)^2+\left(\frac{\sigma_r}{(1-r)\ln[2(1-r)]}\right)^2.$$

The contributions, in percent, are as follows.

| Quantity | From the gains | From the noise | Combined |
|---|---|---|---|
| $a$ | 1.01 | 5.86 | 5.94 |
| $d$ | 1.01 | 4.80 | 4.90 |

The noise reading contributes the larger part in both rows. A better value of $F$ therefore does more for $a$ and $d$ than an equal relative reduction of the gain errors.

You can test the first-order formulas by repeating the inversion with $F$ moved by one standard error each way and $s$ held fixed.

| $F$ | $a$ in cm⁻¹ | $d$ in nm |
|---|---|---|
| 1.18 | 1.84 × 10⁴ | 526 |
| 1.20 | 1.73 × 10⁴ | 501 |
| 1.22 | 1.64 × 10⁴ | 478 |

Half the spread of each column agrees with the noise contribution of the previous table to within two percent of that contribution.

The errors of $a$ and $d$ are correlated, since both depend on the same $F$ and $s$. Their correlation coefficient is

$$\rho=\frac{\dfrac{\sigma_r^2}{r(1-r)^2\ln[2(1-r)]}-\dfrac{\sigma_s^2}{s^2}}{(\sigma_a/a)(\sigma_d/d)},$$

which is 0.93 here. Quoting the two errors without $\rho$ would hide that $a$ and $d$ tend to be wrong in the same direction.

## Step 6: Use the information left over

Three readings, $M_1$, $M_2$ and $F$, have fixed two parameters.

> **Predict.** Which feature of the gain readings has not been used?

Their ratio has been used, but their absolute level has not. The model predicts that level through $C$, which in terms of $r$ is

$$C=\frac{1}{2\{\ln[2(1-r)]+r\}}.$$

It follows that $C=$ 0.780, and $Ce^{sW_1}=$ 53.1, to be compared with the reading 54.

To judge the difference, form $\lambda=\ln M_1-\ln C-sW_1$. With $k=W_1/(W_2-W_1)$ it becomes

$$\lambda=(1+k)\ln M_1-k\ln M_2-\ln C .$$

The gain $M_1$ enters twice, once directly and once through $s$, which is why its coefficient is $1+k$. Differentiating $\ln C$ with respect to $r$ gives $2Cu$, so

$$\sigma_\lambda^2=\left[(1+k)^2+k^2\right]\varepsilon^2+(2Cu\,\sigma_r)^2 .$$

The readings give $\lambda=$ 0.0176 with $\sigma_\lambda=$ 0.0588. The mismatch is smaller than its standard error, so the gain level is consistent with the model.

One premise remains to be checked: is the narrow zone wide enough for the exponential law? In an unbounded zone, generation $n$ contains $2^{n-1}$ ionisations. Each lies at the sum of $n$ independent paths, which is $nd$ plus a gamma-distributed length. Each ionisation inside the zone adds one electron, and therefore

$$m(W)=1+\sum_{n\ge1,\;nd<W}2^{n-1}\,\frac{\gamma\big(n,\,a(W-nd)\big)}{(n-1)!},$$

where $\gamma$ is the lower incomplete gamma function. At $W_1$, with the inferred $a$ and $d$, this sum agrees with $Ce^{sW_1}$ to better than one part in $10^5$.

## The result

With standard errors, the model parameters inferred from the readings are

- $a=$ 1.73 × 10⁴ cm⁻¹, with an error of 1000 cm⁻¹;
- $d=$ 501 nm, with an error of 25 nm.